# Why ionic relaxation changes the dielectric constant of SiC, not silicon

Q: I am correcting charged-defect energies computed in periodic supercells. For silicon I use one dielectric constant whether or not the ions relax. For silicon carbide I am told to choose between two. Silicon has optical phonons as well, so why does it not need two?

A: First fix what the constants mean. The clamped-ion constant $\varepsilon_\infty$ describes a crystal whose electrons respond to a static field while its nuclei stay put. In the relaxed-ion constant $\varepsilon_0$ the nuclei also settle, at fixed cell shape. Both are first-order responses to the macroscopic field $E$, the field averaged over a cell. I write $\varepsilon_v$ for the vacuum permittivity and $e>0$ for the elementary charge.

Both crystals, with SiC in its cubic form, have two atoms per primitive cell of volume $\Omega$. In a uniform field all cells do the same thing, so the internal motion is the relative displacement $w=u_1-u_2$ of the two sublattices. This is the zone-centre optical mode. What matters is whether this motion carries a dipole, not whether the mode exists.

Q: How do you define that dipole? Do I multiply the displacement by the charge on the ion?

A: No. Move sublattice $j$ by a small $u_j$, hold the macroscopic field at zero, and let the electrons follow. The cell dipole changes by

$$\Delta p=Z_j^*e\,u_j .$$

This defines the Born effective charge $Z_j^*$. It includes the electronic charge that flows during the displacement, which a static charge does not.

In general $Z_j^*$ is a tensor. Here each atom has tetrahedral site symmetry: the twofold rotations about the cubic axes remove the off-diagonal elements, and the threefold rotations make the diagonal ones equal. One number per atom remains.

Now translate the whole crystal by $u$. It is a neutral insulator, so positive and negative charge move together and the cell dipole does not change:

$$0=(Z_1^*+Z_2^*)e\,u\quad\Rightarrow\quad Z_2^*=-Z_1^* .$$

With $Z^*=Z_1^*$, the dipole of a general displacement is

$$\Delta p=Z_1^*e\,u_1+Z_2^*e\,u_2=Z^*e\,(u_1-u_2)=Z^*e\,w .$$

Q: That holds for both crystals. What is special about silicon?

A: Inversion through the centre of a bond exchanges its two atoms. Displace atom 1 by $u$; the dipole is $Z_1^*e\,u$. Now invert the whole configuration. The displaced atom lands on site 2, its displacement becomes $-u$, and the dipole becomes $-Z_1^*e\,u$. But this is a silicon crystal with sublattice 2 displaced by $-u$, whose dipole is $-Z_2^*e\,u$. Therefore

$$Z_1^*=Z_2^* .$$

Together with $Z_1^*=-Z_2^*$ this gives $Z_1^*=Z_2^*=0$.

In SiC the same inversion puts carbon where silicon was. The result is a different arrangement, so the second equality does not follow. Symmetry permits a nonzero $Z^*$, and the bonding sets its size.

Having only one element is not a sufficient reason. In an elemental crystal with more atoms per cell, the translation rule fixes the sum of the Born charges but not each one. The argument needs an inversion that exchanges the two atoms. A uniform strain of silicon preserves that inversion, so it does not create a Born charge.

Q: Could the dipole merely be small in silicon, and appear when the displacement is larger?

A: Not for a uniform sublattice shift, as long as the crystal stays insulating and the electrons do not break the symmetry themselves. Two identical sublattices, however they are offset, are exchanged by inversion about the midpoint between an atom of each. Inversion reverses the polarization, which in a periodic crystal is defined up to a discrete quantum. An inversion-symmetric crystal can therefore have only certain discrete values of polarization. A continuous shift cannot jump between them, so the dipole change stays zero.

A tight-binding crystal with $s$ and $p$ orbitals shows this with quantum-mechanical electrons. The dipole comes from the Berry phase of the filled bands, with each orbital's charge placed at its atom. With equal atoms the Born charge is zero to the six decimals printed. I then raise the levels of one atom by 2.0 eV and lower those of the other by 2.0 eV, holding the hopping parameters and ionic core charges fixed. The Born charges become $+2.83e$ and $-2.83e$. For a shift of $0.046a$, with $a$ the cubic lattice constant, the dipole change is $0.131\,ea$ in the polar crystal and zero to six decimals with equal atoms. The linear estimate for the polar case is $2.83\times0.046=0.130\,ea$. These polar values carry a small error from the finite $k$ mesh: a converged mesh lowers the Born charge to $2.81e$ and the dipole change to $0.130\,ea$. They are results for a model, not computed charges of Si and SiC.

Q: Suppose I accept the Born charges. How do they enter the dielectric constant?

A: For the field along a cubic axis, the energy per primitive cell at fixed macroscopic field, to second order, is

$$F(w,E)=\tfrac12Kw^2-Z^*e\,wE-\tfrac12\Omega\varepsilon_v(\varepsilon_\infty-1)E^2 .$$

The terms are the stiffness of the mode at zero field, the energy of its dipole in the field, and the response of the electrons with the ions clamped. The polarization is

$$P=-\frac1\Omega\frac{\partial F}{\partial E}
=\frac{Z^*e\,w}{\Omega}+\varepsilon_v(\varepsilon_\infty-1)E .$$

With clamped ions $w=0$, and $P=\varepsilon_v(\varepsilon_\infty-1)E$, as it should be. With relaxed ions $\partial F/\partial w=0$, so

$$Kw-Z^*e\,E=0\quad\Rightarrow\quad w=\frac{Z^*e}{K}E .$$

Put this into $P$ and compare with $P=\varepsilon_v(\varepsilon_0-1)E$:

$$\varepsilon_0-\varepsilon_\infty=\frac{(Z^*e)^2}{\varepsilon_v\Omega K}. \tag{1}$$

One factor of $Z^*$ comes from the force on the ions, the other from the dipole they make when they move. In silicon both are zero. In SiC the difference is positive whichever sign $Z^*$ has.

Q: Can I obtain $K$ from a spectrum?

A: Yes. At zero macroscopic field the two atoms obey $m_1\ddot u_1=-Kw$ and $m_2\ddot u_2=+Kw$. Divide by the masses and subtract:

$$\ddot w=-K\left(\frac1{m_1}+\frac1{m_2}\right)w=-\frac K\mu w,
\qquad \mu=\frac{m_1m_2}{m_1+m_2}.$$

A long-wavelength transverse mode produces no polarization charge, and in the electrostatic limit no macroscopic field, so $K=\mu\omega_{TO}^2$.

A longitudinal mode does carry a field. Without free charge its displacement field vanishes, $\varepsilon_vE+P=0$. Inserting $P$ gives

$$\varepsilon_v\varepsilon_\infty E+\frac{Z^*e\,w}{\Omega}=0
\quad\Rightarrow\quad E=-\frac{Z^*e\,w}{\varepsilon_v\varepsilon_\infty\Omega}.$$

The equation of motion $\mu\ddot w=-Kw+Z^*eE$ then gives

$$\mu\omega_{LO}^2=K+\frac{(Z^*e)^2}{\varepsilon_v\varepsilon_\infty\Omega}.$$

Divide by $K=\mu\omega_{TO}^2$ and use (1):

$$\frac{\omega_{LO}^2}{\omega_{TO}^2}
=1+\frac{\varepsilon_0-\varepsilon_\infty}{\varepsilon_\infty}
=\frac{\varepsilon_0}{\varepsilon_\infty}. \tag{2}$$

In silicon the two frequencies meet at the zone centre. The missing splitting and the single dielectric constant both express $Z^*=0$.

Q: But a charged defect in silicon surely pushes its neighbours about. How can their relaxation leave the screening unchanged?

A: They do move, and the energy falls. The field of a defect varies from place to place. That a uniform sublattice shift carries no dipole does not prevent such a field from pushing on individual ions.

A second model makes this concrete. Each ion has static charge $+2e$, and a mobile charge $-e$ sits on each of the four bonds per cell, tied by springs to both atoms. Let the spring strengths be $k_1$ and $k_2$, with the same directional shape. Neglecting the short-range Coulomb forces for this estimate, a displacement $u_1$ drags each bond charge by $k_1u_1/(k_1+k_2)$. Hence

$$Z_1^*\simeq2-4\,\frac{k_1}{k_1+k_2}.$$

For equal springs this is $2-2=0$ despite the static charge of $2e$: the bond charges carry back the dipole that the ion makes. If the bond charges follow atom 2 alone, $k_1\to0$ and $Z_1^*\to2$.

With the Coulomb forces included, the equal-atom model has $\varepsilon_\infty=\varepsilon_0=6.551$. Around an inserted unit charge its ions still gain 0.0035 in units of $e^2/(4\pi\varepsilon_va)$. A polar version, with other springs and bond-charge positions, has $Z^*=1.596$. Its $\varepsilon_\infty$ is 6.552, and (1) predicts $\varepsilon_0=9.874$. The response to a slowly varying external charge along a cubic axis gives the same 9.874. The squared frequency ratio is 1.507, as (2) requires, since $9.874/6.552=1.507$.

Q: How does this reach my supercell energies?

A: Put a localized charge $qe$ in a cubic cell of side $L$, with a uniform neutralizing background. Far from the defect the host acts as a medium with constant $\varepsilon$. The images and the background produce at the defect the potential

$$\phi=-\frac{\alpha\,qe}{4\pi\varepsilon_v\varepsilon L},\qquad \alpha=2.8373 .$$

The number $\alpha$ is the Madelung constant of the simple cubic array. The potential grows in proportion to the charge, so building the charge up from zero gives $\tfrac12qe\phi$:

$$E_{\rm image}=-\frac{\alpha q^2e^2}{8\pi\varepsilon_v\varepsilon L}. \tag{3}$$

The correction is $-E_{\rm image}$, a positive energy. Take $\varepsilon_\infty$ if the charge is added with the ions held at their undisturbed host positions, and $\varepsilon_0$ if they relax around it.

In the spring model I compute charged cells of several sizes and read $\varepsilon$ from the $1/L$ term. Equal atoms give 6.547 clamped and 6.546 relaxed; the polar model gives 6.549 and 9.863. All lie within about 0.1 percent of the constants above. The last digits are fitting error from cells of limited size: cubic cells of side $5a$ to $8a$ give 6.551, 6.551, 6.552 and 9.875. In the polar cells acoustic strain was held back, for a reason that I return to below.

Q: What about an optical transition? The ions relax around one charge state, then the charge changes too fast for them to follow.

A: Then both constants enter. Let $x$ stand for the ionic displacements, with the electrons already relaxed, and write the energy of the linear system as

$$U(q,x)=\tfrac12Aq^2+Bqx+\tfrac12Cx^2 .$$

Relaxing the ions at charge $q_1$ gives $x_1=-Bq_1/C$ and $U=\tfrac12A_0q_1^2$, where $A_0=A-B^2/C$. Now change the charge to $q_2$ at fixed $x_1$. Since $B^2/C=A-A_0$,

$$\begin{aligned}
U(q_2,x_1)&=\tfrac12Aq_2^2-(A-A_0)q_1q_2+\tfrac12(A-A_0)q_1^2\\
&=\tfrac12A(q_2-q_1)^2+A_0\left(q_1q_2-\tfrac12q_1^2\right).
\end{aligned}$$

The energy with undisturbed ions is $\tfrac12Aq^2$, so by (3) the $1/L$ part of $A$ is $-\alpha e^2/(4\pi\varepsilon_v\varepsilon_\infty L)$. That of $A_0$ has $\varepsilon_0$ in place of $\varepsilon_\infty$. Therefore

$$E_{\rm image}=-\frac{\alpha e^2}{8\pi\varepsilon_vL}
\left[\frac{(q_2-q_1)^2}{\varepsilon_\infty}+\frac{2q_1q_2-q_1^2}{\varepsilon_0}\right]. \tag{4}$$

For $q_2=q_1$ this is the relaxed case, and for $q_1=0$ the clamped one. If the defect becomes neutral, $q_2=0$, the bracket is $q_1^2(1/\varepsilon_\infty-1/\varepsilon_0)$. A neutral defect surrounded by ions still arranged for its former charge thus needs a correction in SiC. In silicon this $1/L$ term vanishes.

Q: Please put numbers on it for SiC.

A: I take rough typical values for cubic SiC: $a=0.44$ nm, $\varepsilon_\infty=6.5$, $Z^*=2.7$ and a TO wavenumber of 800 cm$^{-1}$. The primitive cell has $\Omega=a^3/4=0.0213$ nm$^3$. With masses of 28 and 12 u, $\mu=28\times12/40=8.4$ u, and $K=\mu\omega_{TO}^2=317$ N/m. Equation (1) gives

$$\varepsilon_0-\varepsilon_\infty=
\frac{(2.7\times1.602\times10^{-19})^2}
{(8.854\times10^{-12})(2.13\times10^{-29})(317)}=3.13 ,$$

with all quantities in SI units. Thus $\varepsilon_0=9.63$, and by (2) the LO wavenumber is $800\sqrt{9.63/6.5}=974$ cm$^{-1}$.

Take a defect of charge $2e$ in a cell of $3\times3\times3$ cubic cells, so $L=1.32$ nm. With $e^2/(4\pi\varepsilon_v)=1.44$ eV nm, the clamped correction is

$$\frac{2.8373\times2^2\times1.44}{2\times6.5\times1.32}\ {\rm eV}=0.952\ {\rm eV}.$$

With 9.63 in place of 6.5 it is 0.643 eV. Using the clamped constant for a relaxed defect would overcorrect by 0.31 eV. By (4), the same 0.31 eV is the correction for the neutral defect reached by a fast transition from the relaxed $2+$ state.

For silicon, with rough values $a=0.54$ nm and $\varepsilon=12$, the same number of cells gives $L=1.62$ nm and a correction of 0.420 eV in either case.

Q: How close is this to real SiC, and what could spoil it?

A: The inputs are in the usual range, and the LO result is close to the measured line near 970 cm$^{-1}$, itself a rough figure. The hexagonal 4H form of SiC breaks the assumption of one isotropic constant. Its static constants along and across the axis differ by a few percent, again roughly. A change of 3 percent in $\varepsilon_0$ would move the 0.643 eV correction by about 0.02 eV.

Strain is a further effect. SiC is piezoelectric, so a field can drive a shear $\gamma$. For a wave along [110] with displacement along [001], the energy density contains $\tfrac12C_{44}\gamma^2-e_{14}E\gamma$. Minimizing gives $\gamma=e_{14}E/C_{44}$ and an extra polarization $e_{14}\gamma$, hence

$$\Delta\varepsilon=\frac{e_{14}^2}{\varepsilon_vC_{44}} .$$

For rough values of 0.3 C/m$^2$ and 250 GPa this is 0.041, or 0.4 percent of $\varepsilon_0$. Along a cubic axis the coupling vanishes, because $E_x$ couples to the $yz$ shear, which a wave varying along $x$ does not contain. In the polar spring model the constant accordingly rises from 9.874 along [100] to 10.057 along [110]. A supercell of fixed shape still allows such strain waves inside it, which is why I held them back in the comparison above. Left free, they raise the constant read from the $1/L$ term of the polar model to about 10.06, some 2 percent above 9.874. For the rough SiC values the corresponding rise is at most the 0.4 percent above. In silicon strain is even under inversion and $E$ is odd, so this coupling is absent.

The defect charge also has a finite size. For a spherical charge of mean-square radius $r^2$, the squared Fourier amplitude at small wavevector $k$ is $q^2e^2(1-k^2r^2/3)$. The periodic energy, a sum of half this divided by $\varepsilon_v\varepsilon k^2L^3$, omits $k=0$. The omitted finite part is negative, so the periodic energy is too high by

$$\frac{q^2e^2r^2}{6\varepsilon_v\varepsilon L^3}.$$

For $r=0.2$ nm and $\varepsilon_0$ this is 0.022 eV, which would be subtracted from the correction if $\varepsilon$ were the same at every wavevector. In a real host the screening weakens at short wavelengths. That adds a $1/L^3$ term of opposite sign, which can be of similar size, so 0.022 eV indicates a scale and should not be applied by itself. Local changes in the host's response near the defect can add further $1/L^3$ terms, which I have not sized.

Free carriers matter little inside this cell. At $10^{17}$ cm$^{-3}$ and 300 K the Debye length is 11.7 nm, far above 1.32 nm. In a doped sample they still screen the isolated defect at long range. The linear Debye estimate of the energy lowering, $q^2e^2/(8\pi\varepsilon_v\varepsilon_0\lambda_D)$ with $\lambda_D$ the Debye length, is about 0.03 eV for charge $2e$. This is comparable to the other effects listed, and (3) does not include it.

Q: Is the linear treatment safe near a doubly charged defect?

A: At 0.5 nm from an isolated defect the screened field is 12 MV/cm. It gives $w=Z^*eE/K=0.0016$ nm, 0.9 percent of the bond length, so a linear estimate of this shift is reasonable there. The field is above the few MV/cm at which bulk SiC breaks down, though it extends over only about a nanometre. The estimate checks the ions only; I have not sized the nonlinearity of the electronic response. The elastic strain around a real defect displaces the ions further and is not included in this number. The nearest neighbours need the explicit atomic calculation; the dielectric constant describes the distant region that produces the $1/L$ term.

Q: Does anything remain of the lattice response in silicon beyond first order?

A: Yes. Inversion through the bond centre sends $u_1\to-u_2$ and $u_2\to-u_1$, so $w\to w$ while $E\to-E$. This forbids $wE$ but allows a term such as $-Rw_xE_yE_z$. Minimizing it together with $\tfrac12Kw_x^2$ gives $w_x=RE_yE_z/K$ and the energy $-R^2E_y^2E_z^2/(2K)$. That is fourth order in the field, so the linear constant is unchanged.

Pairs of phonons with opposite wavevectors can also carry a dipole, proportional to the product of their amplitudes. With nuclei at rest this adds nothing to the linear response. Zero-point and thermal motion can make it contribute, so the equality for silicon belongs to the treatment with nuclei at rest. I have not calculated the size of that remainder. Most of the values quoted here are collected in the numerical output below.

## Values computed for the example and the checks

```
MODEL A: tight binding, Berry phase
on-site offset, polar case: +/-2.0 eV
Born charge, equal atoms: 0.000000 e
Born charge, polar, atom 1: 2.83 e
Born charge, polar, atom 2: -2.83 e
finite sublattice shift: 0.046 a
dipole change, equal atoms: 0.000000 e a
dipole change, polar: 0.131 e a
MODEL B: ions and bond charges
static ion charge, both models: 2 e
equal: Born charge 0.000 e
equal: optical stiffness 64.14 model units
equal: eps_inf 6.551, formula eps_0 6.551
equal: long-wave eps 6.551, 6.551
equal: relaxed eps along [110] 6.551
equal: (LO/TO)^2 1.0000
equal: 1/L slope eps 6.547, 6.546
equal: energy gained by ions 0.003524 model units
polar: Born charge 1.596 e
polar: optical stiffness 38.52 model units
polar: eps_inf 6.552, formula eps_0 9.874
polar: long-wave eps 6.552, 9.874
polar: relaxed eps along [110] 10.057
polar: (LO/TO)^2 1.5072
polar: 1/L slope eps 6.549, 9.863
polar: energy gained by ions 0.065244 model units
EXAMPLE: rough inputs, cubic SiC regime
lattice constant: 0.44 nm
eps_inf: 6.5; Born charge: 2.7 e
TO wavenumber: 800 cm^-1
masses: 28 and 12 u; reduced 8.4 u
primitive-cell volume: 0.0213 nm^3
optical stiffness: 317 N/m
lattice part of eps: 3.13
eps_0: 9.63; LO wavenumber: 974 cm^-1
Madelung constant, simple cubic: 2.8373
defect charge: 2 e; SiC cell side: 1.32 nm
image correction with eps_inf: 0.952 eV
image correction with eps_0: 0.643 eV
difference: 0.310 eV
Si rough: a 0.54 nm, eps 12, side 1.62 nm
Si image correction, either case: 0.420 eV
NEGLECTED EFFECTS, SiC example, rough inputs
e14 0.3 C/m^2, C44 250 GPa: eps change 0.041
charge radius 0.2 nm: 1/L^3 term 0.022 eV
carriers 1e+17 cm^-3, 300 K: Debye 11.7 nm
field at 0.5 nm from defect: 12.0 MV/cm
relative ion shift there: 0.00163 nm
shift / bond length: 0.86 percent
```
